# Bloch-Grüneisen resistivity of a two-dimensional electron gas: T^5 and T^7, part 2

A degenerate two-dimensional electron gas, in the (001) plane of a zinc-blende crystal, loses momentum to three-dimensional acoustic phonons. We ask when its resistivity follows from a common drift, the same at every energy, and how far the low-temperature laws hold.

The algebra uses $\hbar=e=m_e=1$, with $T$ the thermal energy. The gas has effective mass $m$, areal density $n$, Fermi wave vector $k_F$, $v_F=k_F/m$, Fermi function $f$ and chemical potential $\mu$. The crystal has mass density $\varrho$, volume $V$, layer area $\mathcal A$, dielectric constant $\kappa$ and sound speeds $s_L$, $s_T$. A phonon has wave vector $\mathbf Q=(\mathbf q,q_z)$, $q=Q\sin\theta$, energy $\omega=sQ$ and Bose function $N$. The cutoff $q=2k_F$ defines $T_{BG}=2\hbar k_F s/k_B$.

The bare couplings, with deformation potential $\Xi$ and piezoelectric constant $h$, are

$$
c_D=\frac{\Xi^2Q}{2\varrho s_L},\qquad c_P=\frac{h^2A(\theta)}{2\varrho sQ},
$$

where $A_T=\tfrac12\left(8\sin^2\theta\cos^4\theta+\sin^6\theta\right)$ for the two transverse branches together. Static mean-field screening gives $|M_Q|^2=c\,|F|^2/(V\epsilon^2)$, with $\epsilon=1+q_sH/q$ and $q_s=2m/\kappa$. $F$ is the Fourier transform of the normalised density profile across the layer, and $H$ the mean of $e^{-q|z-z'|}$ over it.

Lemma 3 (momentum balance, common drift):

$$
\frac1\tau=\frac1{nmT}\sum_{\mathbf Q}q^2|M_Q|^2N(N+1)\,\mathrm{Im}\,\chi(q,\omega),\qquad \rho=\frac m{n\tau},
$$

where $\chi$ is the density response of the gas. Lemma 4 ($T\ll E_F$, $s\ll v_F$):

$$
\mathrm{Im}\,\chi=\frac m\pi\,\frac{\omega}{v_Fq\sqrt{1-q^2/4k_F^2}} .
$$

Together they give

$$
\frac1\tau=\frac{2m}{k_F^3T}\int\!\frac{d^3Q}{(2\pi)^3}\;\frac{q\,c\,|F|^2}{\epsilon^2}\;\frac{\omega N(N+1)}{\sqrt{1-q^2/4k_F^2}}. \tag{1}
$$

For thermal wave vectors small against $k_F$, $q_s$ and the inverse layer thickness, (1) tends to the limiting laws, piezoelectric ($P$) and deformation ($D$):

$$
\frac1{\tau_P}=\frac{5!\,\zeta(5)}{2048\pi}\,\frac{m h^2T^5}{\varrho\,k_F^3q_s^2}\left(\frac{63}{s_L^6}+\frac{87}{s_T^6}\right),
\qquad
\frac1{\tau_D}=\frac{3\cdot 7!\,\zeta(7)}{32\pi}\,\frac{m\,\Xi^2T^7}{\varrho\,k_F^3q_s^2s_L^8}.
$$

These laws assume elastic isotropy and phonons in equilibrium. Assumption 6 is that the electron mean free path is long against the phonon wavelength, so that plane waves may be used for the electrons.

**Proposition 1 (common drift).** Let phonons be the sole scatterers, and let $\alpha=T/(sk_F)$. If energy exchange by forward scattering relaxes every energy-dependent part of the drift at a finite rate, the resistivity equals the common-drift value up to a relative correction of order $\alpha^2$. The same value gives the first-order phonon contribution when elastic scattering with an energy-independent rate dominates.

*Proof.* Phonon energies are comparable with $T$, so the collisions are not elastic on the scale of the Fermi edge, and the drift could depend on $x=(E-\mu)/T$. Write the distribution as $f(E-\Phi(x)\cos\varphi_k)$, where $\varphi_k$ is the angle between $\mathbf k$ and the driving force. The linearised net rate between two states is proportional to the difference of their $\Phi\cos\varphi_k$. Averaged over the sign of the scattering angle, $\cos\varphi_{k'}$ becomes $(1-q^2/2k_F^2)\cos\varphi_k$. In suitable units the Boltzmann equation is

$$
b(x)=\int dx'\,G(x,x')\left\{K_0\left[\Phi(x)-\Phi(x')\right]+K_2\Phi(x')\right\}\equiv L\Phi .
$$

Here $b=f(1-f)$, with $\int b\,dx=1$, and $K_0$ is the scattering strength at energy exchange $yT$, $y=x'-x$. $K_2$ is the same strength weighted with $q^2/2k_F^2$. The thermal factor combines the Fermi factors with $N$ for absorption or $N+1$ for emission:

$$
G(x,x')=\frac1{8\cosh(x/2)\cosh(x'/2)\,|\sinh(y/2)|}.
$$

It is symmetric. The conductivity is proportional to $\int b\Phi\,dx$.

Since $q\propto Q=|y|T/s$, the ratio $K_2/K_0$ is of order $\alpha^2y^2$. Split $L=L_0+\alpha^2L_1$, where $L_0$ contains the $K_0$ term. $L_0$ annihilates constants, because a uniform drift is not changed by forward scattering. Expand $\Phi=\alpha^{-2}\Phi_0+\Phi_1+\dots$. The leading order, $L_0\Phi_0=0$, makes $\Phi_0$ constant. The next order is $L_0\Phi_1+L_1\Phi_0=b$. Integrate it over $x$; the first term vanishes by the symmetry of $G$, and

$$
1=\Phi_0\int dx\,(L_1 1)(x).
$$

This is the momentum balance of Lemma 3. The assumed finite relaxation rate makes $L_0$ invertible on the part of $\Phi$ that is not constant, so $\Phi_1$ is finite and the relative correction is of order $\alpha^2$.

With an elastic rate $\gamma$ the equation is $(\gamma b+L)\Phi=b$. For large $\gamma$, $\Phi=1/\gamma-(L1)/(\gamma^2b)+\dots$, so $\int b\Phi\,dx=1/\gamma-\gamma^{-2}\int L1\,dx+\dots$. Its inverse is $\gamma+\int L1\,dx+O(1/\gamma)$. The phonon term is again the common-drift value. $\square$

The ratio $K_2/K_0$ follows from the couplings. At fixed $Q$ the screened deformation strength is weighted with $\sin^2\theta$, and its momentum-weighted counterpart with $(Q^2/2k_F^2)\sin^4\theta$. The ratio of the integrals is

$$
\frac{K_2}{K_0}=\frac{Q^2}{2k_F^2}\,\frac{3\pi/8}{\pi/2}=\tfrac38\alpha^2y^2 .
$$

For the transverse piezoelectric branches the two integrals are $\int A_T\sin^2\theta\,d\theta=59\pi/256$ and $\int A_T\sin^4\theta\,d\theta=87\pi/512$, which gives $\frac{87}{236}\alpha^2y^2$. The strengths $K_0$ vary as $|y|^4$ and $|y|^2$ respectively.

**Example.** Consider a GaAs heterostructure with electron density $3.0\times10^{11}\ \mathrm{cm^{-2}}$. The other inputs are rough typical values: $m=0.067$, $\kappa=12.9$, crystal density $5.3\ \mathrm{g/cm^3}$, $s_L=5200$ m/s, $s_T=3000$ m/s, $\Xi=8$ eV and $h=14$ MV/cm. The profile across the layer is taken as $\frac12b^3z^2e^{-bz}$ with $b=0.30\ \mathrm{nm^{-1}}$, so the mean depth is $3/b=10$ nm.

For this profile $F=(1-iq_z/b)^{-3}$ and $|F|^2=(1+q_z^2/b^2)^{-3}$. The probability density for two electrons to be separated by $t$ in one given order is

$$
\frac{b^6}{4}e^{-bt}\int_0^\infty z^2(z+t)^2e^{-2bz}dz=\frac b{16}e^{-bt}\left(3+3bt+b^2t^2\right).
$$

Multiplying by $2e^{-qt}$ for both orders and integrating over $t$ gives

$$
H(q)=\frac b8\left[\frac3{b+q}+\frac{3b}{(b+q)^2}+\frac{2b^2}{(b+q)^3}\right]=\frac{b(8b^2+9bq+3q^2)}{8(b+q)^3}.
$$

The density gives $k_F=\sqrt{2\pi\times0.0030\ \mathrm{nm^{-2}}}=0.137\ \mathrm{nm^{-1}}$, and the screening wave vector is $q_s=0.196\ \mathrm{nm^{-1}}$. The Fermi energy is 0.0107 eV, or 124 K. At 1 K the thermal wave vector $k_BT/\hbar s$ is $0.0252\ \mathrm{nm^{-1}}$ for longitudinal and $0.0436\ \mathrm{nm^{-1}}$ for transverse phonons. Dividing $2k_F$ by these gives $T_{BG}=10.9$ K and 6.3 K.

To evaluate the limiting laws in ordinary units, let $k_\lambda=k_BT/\hbar s_\lambda$. The deformation law becomes

$$
\rho_D=\frac{\hbar}{e^2}\,\frac{3\cdot7!\,\zeta(7)}{32\pi}\,\frac{m^2\Xi^2}{\hbar^3\varrho s_L}\,\frac{k_L^7}{n k_F^3q_s^2}.
$$

At 1 K its four factors are 4108 ohm, 152, $1.89\times10^{-4}$ and about $2.1\times10^{-5}$. The transverse piezoelectric part is

$$
\rho_{P,T}=\frac{\hbar}{e^2}\,\frac{87\cdot5!\,\zeta(5)}{2048\pi}\,\frac{m^2h^2}{\hbar^3\varrho s_T}\,\frac{k_T^5}{n k_F^3q_s^2},
$$

where $h$ now means the elementary charge times the field 14 MV/cm. The factors are 4108 ohm, 1.68, $1.0\times10^{-5}\ \mathrm{nm^{-2}}$ and $0.53\ \mathrm{nm^2}$. The longitudinal branch adds a small part, 2.6% of the piezoelectric total. Evaluated without intermediate rounding, the laws are

$$
\rho_P=0.0377\,(T/\mathrm K)^5\ \mathrm{ohm},\qquad \rho_D=0.00253\,(T/\mathrm K)^7\ \mathrm{ohm}
$$

per square. The table gives the result of (1) without the low-temperature approximations, by Gauss-Legendre quadrature over $q$ and $q_z$. The last two columns are the local exponents $d\ln\rho/d\ln T$.

| $T$ (K) | $\rho_P$ (ohm) | $\rho_D$ (ohm) | exp. P | exp. D |
|---|---|---|---|---|
| 0.01 | 3.79e-12 | 2.54e-17 | 5.00 | 7.00 |
| 0.1 | 3.84e-7 | 2.58e-10 | 4.98 | 7.00 |
| 0.3 | 8.40e-5 | 5.32e-7 | 4.78 | 6.85 |
| 1 | 0.0184 | 0.00158 | 3.74 | 6.28 |
| 3 | 0.313 | 0.225 | 1.69 | 2.71 |
| 10 | 1.50 | 1.86 | 1.08 | 1.22 |

The piezoelectric exponent falls to 4.5 at 0.63 K, one tenth of the transverse $T_{BG}$. The deformation exponent falls to 6.5 at 0.85 K, or 0.08 of the longitudinal $T_{BG}$. At 1 K the full piezoelectric resistivity is 0.49 of its limiting law, and the deformation part 0.63 of its own. This early fall is not caused by the cutoff at $2k_F$. If only the cutoff and the square root of (1) are kept, the exponents at 0.63 K and 0.85 K are 5.3 and 7.5, above the limiting powers; if they are removed and $F$, $H$ and the full $\epsilon$ are kept, the exponents are 4.2 and 6.1. The fall comes from wave vectors that are no longer small against $q_s$ and $b$. The extrapolated laws would cross at 3.9 K, but neither is valid there.

At 0.01 K the piezoelectric result lies 0.5% above its law. The reason is a partial cancellation between two corrections. For small $q$, $H\simeq1-15q/8b$, and

$$
\frac1{\epsilon^2}\simeq\frac{q^2}{q_s^2}\left[1+q\left(\frac{15}{4b}-\frac2{q_s}\right)\right].
$$

The bracket contains $12.5-10.2=2.3$ nm. With a typical $q$ of five thermal wave vectors, $0.0022\ \mathrm{nm^{-1}}$, this gives 0.5%. The finite thickness weakens the screening slightly more than the omitted 1 in $\epsilon$ reduces the potential.

**Accuracy of the common drift.** The equation of Proposition 1 was solved on a uniform grid of 401 energies between $-25T$ and $25T$ about the Fermi level, with the limiting forms of $K_0$ and $K_2$ and no impurities. At 0.1 K the solved resistivity is 0.994 of the common-drift value for transverse piezoelectric coupling and 0.995 for deformation coupling. At 0.3 K the ratios are 0.951 and 0.957. The shortfall grows about ninefold for a threefold rise in temperature, as the correction of order $\alpha^2$ requires. At higher temperature it is no longer small. With $F$, $H$ and the cutoff kept in $K_0$ and $K_2$, all branches acting together and no impurities, the ratio is 0.76 at 1 K and about 0.84 at 3 K. The table rows from 1 K upward are therefore quantitative only when something else, such as dominant elastic scattering, enforces the common drift.

A contrasting case shows that forward scattering matters. If $K_0\propto|y|^4$ is kept but each collision randomises the direction, so that $K_2=K_0$, the ratio is 0.56. Adding elastic scattering at $10^2$, $10^4$ and $10^5$ times the common-drift phonon rate raises it to 0.949, 0.9991 and 0.9999. The elastic limit is approached slowly here because the phonon rates vary strongly with energy.

**Size beside impurity scattering, and elastic anisotropy.** Assume a residual mobility of $10^7\ \mathrm{cm^2/Vs}$, as in a very clean sample. It corresponds to 2.08 ohm per square. The phonon resistivity at 1 K is about 0.02 ohm per square, equivalent by itself to a mobility of about $10^9\ \mathrm{cm^2/Vs}$, and is about 1% of the residual value. At 0.3 K, where the limiting powers begin to be good, it is about $4\times10^{-5}$ of the residual value. In such a device the laws describe a very small temperature-dependent part of the resistivity, and any temperature dependence of the impurity scattering must be known better than that part. The assumption of elastic isotropy is also broken. With cubic elastic constants $C_{11}=119$, $C_{12}=54$ and $C_{44}=59$ GPa, the polarisations and speeds were found by diagonalising the elastic wave equation for each direction. The limiting piezoelectric law is then multiplied by 0.68 and the deformation law by 2.7, relative to the isotropic values above. The powers of $T$ are unchanged, since $\omega$ remains proportional to $Q$ in every direction.

Two effects raise the deformation law, which contains $s^{-8}$. Along a cube axis the longitudinal speed is $\sqrt{C_{11}/\varrho}\simeq4.7$ km/s, below the 5.2 km/s assumed, and for general directions the slower branches acquire a longitudinal component and so couple too. The second effect is the larger: of the factor 2.7 the quasi-longitudinal branch supplies 1.1 and the two slower branches 1.55. Because of the high powers of $s$ the factors are sensitive to the elastic constants. With $C_{11}=122.6$, $C_{12}=57.1$ and $C_{44}=60$ GPa they become 0.65 and 2.4, and the quasi-longitudinal part falls to 0.98.

**Other omitted effects.** Exchange between the screening electrons can be estimated by a Hubbard local-field factor, which replaces $q_sH/q$ by

$$
\frac{q_sH}{q}\left(1-\frac{q}{2\sqrt{q^2+k_F^2}}\right).
$$

At 1 K this raises the piezoelectric resistivity by 31% and the deformation part by 33%, relative to (1). The correction vanishes linearly in $q$, so within this estimate the limiting laws are unaffected as limits. They are approached more slowly, however: the factor adds $1/k_F=7.3$ nm to the bracket of 2.3 nm found above, and at 0.1 K it still raises the two parts by 16% and 13%. The estimate does show that mean-field screening does not fix the resistivity at 1 K to better than some tens of percent.

Dynamic screening is far less important. Let $w=\omega/(v_Fq)$. For $w<1$ and small $q$ the response acquires the factor $1+iw/\sqrt{1-w^2}$. Including it in $\epsilon$, together with the factor $1/\sqrt{1-w^2}$ in $\mathrm{Im}\,\chi$, changes the two parts at 1 K by less than 0.02%. This figure covers only the small-$q$ form of the response. At 1 K the wave vectors that matter are comparable with $k_F$, and the full dynamic correction is larger, though still well below one percent. It is small because the ratios $s_L/v_F=0.022$ and $s_T/v_F=0.013$ are small. Thermal smearing is measured by $k_BT/E_F$, which is 0.008 at 1 K and 0.08 at 10 K. Using the full dynamic response of the gas at its temperature in Lemma 3 raises both parts of the table by 0.2% at 1 K, by about 1% at 3 K, and by 2% (piezoelectric) and 4% (deformation) at 10 K.

The residual mobility implies a transport mean free path of $9.0\times10^4$ nm. Its product with the transverse thermal wave vector is 39 at 0.01 K, so assumption 6 holds there. The product falls in proportion to $T$. Where it approaches one, electrons diffuse over a phonon wavelength, and neither the plane-wave response nor the two powers can be relied on.

A free surface can matter at higher temperatures than this. The phonons here are plane waves of an unbounded crystal, but the gas in a heterostructure often lies only about 100 nm below the surface. For a transverse phonon of energy $5k_BT$, the wave vector times this depth is 2.2 at 0.1 K and 0.22 at 0.01 K. Reflection at the surface then changes the strain at the gas. At such temperatures the limiting laws, with the coefficients given here, apply only to a gas buried much deeper.

Finally, phonons that absorb momentum from the gas could return it, an effect called phonon drag. The decay rate of a phonon into the gas is $2\mathcal A|M_Q|^2\,\mathrm{Im}\,\chi$, and its time to cross a crystal of thickness $\ell$ is $\ell/(s|\cos\theta|)$. Their product is the absorption probability per crossing; $\ell$ cancels because $V=\mathcal A\ell$. For a transverse phonon of energy $5k_BT$ at 1 K and $\theta=45^\circ$, with piezoelectric coupling averaged over azimuth and the two polarisations, and with $F$, $H$ and the square root in Lemma 4 set to 1 for a rough estimate, the probability is $1.2\times10^{-5}$. For such phonons the equilibrium assumption is good if other processes randomise their momentum within far fewer than about $10^5$ crossings. It fails in a crystal whose surfaces and interior preserve the in-plane phonon momentum for longer than that.

Numbers in the example were calculated in double precision.
